Why a cone-shaped heat conductor is not a thermal diode

**Question**

I want a passive part that lets heat through more easily one way than the other. My idea is a tapered silicon pillar, 20 µm long, with a radius of 4 µm at one end and 1 µm at the other. With the wide end hot, the heat has to squeeze into the narrow end. With the narrow end hot, it can spread out. Surely the two directions have different thermal resistances? And if that fails for a constant conductivity, does it work once I remember that the conductivity of silicon depends on temperature?

**Answer**

The taper alone does not do it, and adding k(T) alone does not either. I assume steady Fourier conduction, q = −k∇T, end faces at uniform temperatures Th and Tc, and an insulated side. Write ΔT = Th − Tc and Tm = (Th + Tc)/2.

**Any shape, conductivity independent of temperature**

Let k depend on position but not on temperature. The temperature obeys

∇·(k∇T) = 0,

with no flux through the side. Suppose T(r) is the solution with the wide end hot. Define

T′(r) = Th + Tc − T(r).

Since ∇T′ = −∇T, T′ obeys the same equation and the same side condition. Where T equals Th, T′ equals Tc, and the reverse. So T′ solves the problem with the end temperatures exchanged.

It is the only solution. The difference w of two solutions vanishes on both ends and has no flux through the side. Multiplying ∇·(k∇w) = 0 by w and integrating by parts leaves ∫k|∇w|² dV = 0, so w is constant, and therefore zero.

The exchanged flux is −k∇T′ = +k∇T = −q at every point. The heat flow reverses and keeps its magnitude. The shape was never used.

**The cone itself**

Let x run from the narrow end, with radius r(x) = r1 + gx and g = (r2 − r1)/L. For a slender cone, T is nearly uniform over each cross-section, and slices add in series:

R = ∫₀ᴸ dx/(kπr²) = (1/(πkg)) (1/r1 − 1/r2) = L/(πk r1 r2).

The last step uses 1/r1 − 1/r2 = gL/(r1r2). Exchanging r1 and r2 changes nothing.

Take k = 150 W/(m K), a rough value for silicon at 300 K, with ends at 320 and 280 K:

R = 20×10⁻⁶/(π × 150 × 1×10⁻⁶ × 4×10⁻⁶) = 10 610 K/W

Q = 40/10 610 = 3.77 mW, in either direction.

The squeezing is real: the flux density is 1.2 mW/µm² at the narrow end and 0.075 mW/µm² at the wide end. But the same total heat crosses every section, and the narrow part is equally constricting whichever way the heat runs.

The slender formula can be bracketed for flat ends. The true temperature minimises ∫k|∇T|² dV = ΔT²/R among fields with the right end values, because any variation that vanishes on the ends has a zero cross term. A trial field with plane isotherms gives ΔT²/R_slender, so R ≥ R_slender.

Likewise, the true flux minimises ∫q²/k dV = Q²R among divergence-free fluxes that carry Q and do not cross the side. As a trial, take flux straight out from the cone's apex, q = Q/(Ωρ²), where ρ is the distance from the apex, α the half-angle and Ω = 2π(1 − cos α). The flat ends lie at distances z1 and z2 from the apex, so a ray at angle θ runs from z1/cos θ to z2/cos θ, and

R ≤ (1/(kΩ²)) ∫cos θ dΩ (1/z1 − 1/z2) = (π sin²α/(kΩ²)) (1/z1 − 1/z2).

With r = z tan α, the slender result is R_slender = (1/z1 − 1/z2)/(πk tan²α). The ratio of the two is

sin²α tan²α/[4(1 − cos α)²] = (1 + cos α)²/(4 cos²α),

using sin²α = (1 − cos α)(1 + cos α) twice. Here tan α = 0.15, and the bounds are 10 610 and 10 729 K/W. A finite-element solution of the flat-ended cone gives 10 724 K/W, between them. (The 10 723.5 K/W listed below rises by about 0.3 K/W on full refinement, so only five figures are meaningful.)

**Why it looks as if it should rectify**

The temperature profile is lopsided. The fraction of the total drop passed between the narrow end and x = uL is the resistance up to x divided by R. The integral above, stopped at x, gives x/(πk r1 r(x)), so with m = r2/r1

p(u) = u r2/r(x) = mu/[1 + (m − 1)u].

Halfway along, p = m/(m + 1) = 0.8. With the wide end hot, the midpoint is at 280 + 0.8 × 40 = 312 K. With the narrow end hot, it is at 320 − 32 = 288 K. The volume-mean temperatures are 314.3 and 285.7 K. The pillar really is in a different state in the two directions, but its resistance is not different.

**Does k(T) rescue the idea?**

It is tempting to argue that a warmer pillar has a different mean conductivity and must therefore pass a different heat flow. Suppose k(r,T) = a(r)b(T), which includes any homogeneous material that conducts equally well in all directions. Define

θ(T) = ∫ b(T″) dT″, integrated from Tc to T.

Then ∇θ = b∇T, so q = −a∇θ and ∇·(a∇θ) = 0. This is the earlier linear problem, with θ in place of T and a in place of k. Its end values are 0 and θ(Th), and exchanging them reverses the flow. Hence

Q = S ∫ b dT, integrated from Tc to Th,

with the same S, fixed by a(r) and the shape, in both directions.

For silicon I take k = 150 (T/300 K)^−1.3 W/(m K), again a rough law. Its integral from 280 to 320 K is 6013 W/m. For the flat-ended cone, with a = 1 and b = k,

S = 1/(150 × 10 724) = 6.217×10⁻⁷ m

Q = 6.217×10⁻⁷ × 6013 = 3.738 mW.

The nonlinear finite-element solution gives 3.738 mW both ways, although the volume-mean conductivity is 141.5 W/(m K) with the wide end hot and 160.2 W/(m K) with the narrow end hot. A volume mean gives most weight to the wide part, which contributes little resistance.

**What can rectify**

Under these boundary conditions, and with a conductivity that is the same in all directions, you need a k(r,T) that does not factor: different parts must respond differently to temperature. That is necessary but not sufficient. If the body is its own mirror image end to end, exchanging the end temperatures merely produces the mirrored solution.

For a slender body, let k_m(x) be the conductivity at Tm and β(x) = ∂ln k/∂T there. Let R_m be the resistance calculated with k_m, and s the fraction of it counted from the wide end. To first order in β, 1/k = (1/k_m)[1 − β(T − Tm)], so

ΔT/Q = R_m [1 − ∫₀¹ β(T − Tm) ds].

Inside the integral the zeroth-order profile suffices: T − Tm = ±ΔT(1/2 − s), with plus for the wide end hot. Therefore

Q± = (ΔT/R_m) [1 ± ΔT ∫₀¹ β(1/2 − s) ds].

Define ε as Q(wide end hot) minus Q(narrow end hot), divided by their mean. Then

ε = 2ΔT ∫₀¹ β(s)(1/2 − s) ds.

A uniform β gives zero, since ∫(1/2 − s) ds = 0.

Now take a straight bar with no taper, 20 µm long and 2 µm in radius, made of two equal halves that both have k = 150 W/(m K) at 300 K and so are equally resistive there. In one half k falls as T^−1.3, in the other, an idealised partner material, it rises as T^1.3, so β = ∓b with b = 1.3/300 = 0.00433 K⁻¹. Count s from the falling half. Each half contributes −b/8 to the integral, so

ε = −bΔT/2 = −0.00433 × 40/2 = −8.7 %.

The full nonlinear calculation also gives −8.7 %: 3.61 mW with the falling half hot, and 3.94 mW with the rising half hot. In the better direction, each half sits at the temperature where it conducts well. The contrast in β does the work, and no taper is involved.

**What your real pillar might do**

Three departures from the ideal model matter here.

First, phonons scatter from the side wall. Take a gray model, with one mean free path Λ, local diameter d, diffusely scattering walls, and constant heat capacity and phonon speed. Adding the bulk and wall scattering rates gives the approximation

k = k_bulk/(1 + Λ/d), with Λ ∝ T^−1.3.

Differentiating ln k gives

β = −(1.3/T) + (1.3/T)(Λ/d)/(1 + Λ/d) = −(1.3/T)/(1 + Λ/d).

Now β depends on diameter, so the taper does produce a small effect. For Λ = 0.3 µm, ε = −0.27 %; for Λ = 1 µm, it is −0.63 %. The same wall scattering raises the pillar's resistance by about 9 % and 31 % respectively. Real silicon has a broad spread of mean free paths, and its heat capacity still rises with temperature near 300 K, so these are estimates of size.

Second, the end contacts resist heat flow. With a rough 10⁻⁸ m² K/W at each end, the narrow contact adds 3183 K/W and the wide one 199 K/W. These are fractions f_n = 0.2275 and f_w = 0.0142 of the total. If the contact resistances do not vary with temperature, β is nonzero only between s = f_w and s = 1 − f_n. The integral of (1/2 − s) is s(1 − s)/2, so

ε = ΔT β [f_n(1 − f_n) − f_w(1 − f_w)]

ε = 40 × (−0.00433) × (0.1757 − 0.0140) = −2.8 %.

With the narrow end hot, the large contact drop lies on the hot side, so the silicon runs cooler and conducts better. Contacts and wall scattering together give −2.6 % for Λ = 0.3 µm. With constant contacts and a constant k, the difference vanishes again. If instead the contact conductance has its own temperature coefficient β_c, then β in the formula is replaced by β − β_c, because a uniform β gives zero; a conductance proportional to T (β_c = 1/300 K⁻¹) would give about −5 %. The size also depends on the contact value: constant contacts of 10⁻⁹ or 10⁻⁶ m² K/W give only about −0.5 %. The contacts also raise the total resistance to about 14 000 K/W, so they change the heat flow far more than they change its dependence on direction.

Third, the side may leak. Let the loss per unit length be h(T − Tc), with surroundings at Tc and constant k. Let u and v be T − Tc with the narrow and the wide end hot, and A the cross-section. Both obey (kAu′)′ = hu, where a prime now means d/dx. Multiply the equation for u by v, the one for v by u, subtract and integrate:

[v kAu′ − u kAv′] from 0 to L = 0.

At x = L, u = 0 and v = ΔT; at x = 0, u = ΔT and v = 0. Hence −kAu′(L) = kAv′(0): the heat received at the cold end is the same both ways. The heat supplied is not, because a pillar with its wide end hot is warmer along most of its length and loses more.

For still air I take h = 2πk_air with k_air = 0.026 W/(m K), setting a geometrical logarithm to one (dividing by ln(L/r) instead would lower the 1.5 % found below to about 0.9 %). The cold end then receives 3.752 mW either way, while the heater supplies 3.846 mW with the wide end hot and 3.789 mW with the narrow end hot. With this constant k and no contact resistance, someone who metered only the heater would report a 1.5 % "diode". These figures, and the equal heat received, require a constant k and surroundings at Tc. Air between a hot and a cold mount is partly warmer, and then the heat received can also depend on direction. In vacuum, black-body radiation from the side leaves about 0.001 %. Thermal expansion over 40 K changes lengths by about 0.01 %.

All material values here are rough, and heavy doping would lower k. The ideal flux of 1.2 mW/µm² at the narrow end would drop 12 K across a contact of 10⁻⁸ m² K/W, so the end faces of a real pillar will not sit at the mount temperatures. Any constant spreading resistance in a mount can be added to the contact resistance at that end before f_n and f_w are calculated. This does not hold for a silicon mount, whose spreading resistance itself varies with temperature.

For these numbers, then, with negligible side loss and each mount at a uniform temperature, expect a directional difference of a few per cent, set mainly by unequal contacts combined with the difference between the temperature trends of the silicon and of the contacts. Contacts much better or much worse than 10⁻⁸ m² K/W bring it below one per cent. One way to seek a larger effect at the same ΔT is to join two materials whose conductivities have opposite temperature trends, with comparable resistances that are large compared with those of the contacts. The gain depends on how strong the two trends are. The numerical output below lists the main values used here.

Table of computed values

```
Narrow radius: 1 um
Wide radius: 4 um
Length: 20 um
Hot end: 320 K
Cold end: 280 K
Silicon k at 300 K (rough): 150 W/(m K)
Exponent of falling k(T) (rough): 1.3
Slender-cone resistance: 10610.3 K/W
Finite-element resistance, flat ends: 10723.5 K/W
Upper bound on resistance: 10729.4 K/W
Slender heat flow, wide end hot: 3.7699 mW
Slender heat flow, narrow end hot: 3.7699 mW
Flux density at narrow end: 1.2 mW/um2
Flux density at wide end: 0.075 mW/um2
Mid-length T, wide end hot: 312.0 K
Mid-length T, narrow end hot: 288.0 K
Volume-mean T, wide end hot (FE): 314.29 K
Volume-mean T, narrow end hot (FE): 285.71 K
k(T): volume-mean k, wide hot: 141.50 W/(m K)
k(T): volume-mean k, narrow hot: 160.17 W/(m K)
k(T): FE heat, wide hot: 3.7384 mW
k(T): FE heat, narrow hot: 3.7384 mW
Integral of k over T: 6013.33 W/m
Separable k: false eps, coarse mesh: -0.0012 %
Separable k: false eps, fine mesh: -0.0003 %
Two-half straight bar, second half hot: 3.6111 mW
Two-half straight bar, first half hot: 3.9382 mW
Two-half eps, numerical: -8.668 %
Two-half eps, first order: -8.667 %
Phonon mean free path (rough): 0.3 um
Boundary-scattering eps, numerical: -0.273 %
Boundary eps, first order: -0.272 %
Boundary eps, finite elements: -0.273 %
Longer mean free path: 1 um
Boundary eps, longer path: -0.631 %
Contact area resistance (rough): 1e-08 m2 K/W
Narrow contact resistance: 3183.1 K/W
Wide contact resistance: 198.9 K/W
Narrow contact fraction of total: 0.2275
Wide contact fraction of total: 0.0142
Bulk beta at 300 K: -0.00433 1/K
Contacts plus k(T) eps, numerical: -2.810 %
Contacts plus k(T) eps, first order: -2.803 %
Contacts plus boundary eps: -2.612 %
Air conductivity (rough): 0.026 W/(m K)
Air: supplied heat, wide hot: 3.8455 mW
Air: supplied heat, narrow hot: 3.7888 mW
Air: received heat, wide hot: 3.7519 mW
Air: received heat, narrow hot: 3.7519 mW
Air: apparent eps at heater: 1.485 %
Black radiation: apparent eps: 0.0012 %
Expansion coefficient (rough): 2.6e-06 1/K
Thermal expansion over end difference: 0.01 %
```
